# Choosing One Temperature and Time for a Ramped Copper-Barrier Anneal: a program that tests the result

```python
"""Equivalent isothermal time of a multistep anneal of a copper barrier.

Result under test: if all diffusivities share one Arrhenius factor and the
boundary and interface conditions are constant, the final copper profile
depends only on S = integral of D(T(t)) dt, so a hold of S / D(T_ref) at
T_ref is equivalent.
Symbols: c = copper concentration / source concentration, x = depth (nm),
L = barrier thickness (nm), D = diffusivity (nm^2/s), S in nm^2,
E2 = exponential integral of order two. Energies in eV, times in s.
The source is at x = 0 (c = 1); the far side x = L is a sink (c = 0).
An anneal is a list of segments (duration, start temperature, end temperature).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import expn

K_EV = constants.k / constants.e
L = 10.0
D0 = 1.0e8
EA = 1.4
SOURCE_CM3 = 1.0e19
T_REF = 673.0
T_LOW = 623.0
CELLS = 200
ANNEAL = [(1800.0, 300.0, 623.0), (3600.0, 623.0, 623.0),
          (600.0, 623.0, 693.0), (900.0, 693.0, 693.0),
          (2400.0, 693.0, 300.0)]
NAMES = ["heat 300-623 K", "hold 623 K", "heat 623-693 K",
         "hold 693 K", "cool 693-300 K"]


def diffusivity(temp):
    return D0 * np.exp(-EA / (K_EV * temp))


def segment_budget(segment, energy=EA):
    """Closed-form integral of D over one hold or linear ramp."""
    duration, start, end = segment
    a = energy / K_EV
    if start == end:
        return D0 * np.exp(-a / start) * duration
    rise = end * expn(2, a / end) - start * expn(2, a / start)
    return D0 * duration / (end - start) * rise


def equivalent_time(anneal, temp, energy=EA):
    total = sum(segment_budget(s, energy) for s in anneal)
    return total / (D0 * np.exp(-energy / (K_EV * temp)))


def series_profile(x, budget):
    n = np.arange(1, 401)[:, None]
    decay = np.exp(-(n * np.pi / L) ** 2 * budget)
    waves = 2 / (n * np.pi) * np.sin(n * np.pi * x / L) * decay
    return 1 - x / L - waves.sum(axis=0)


def series_leak(budget):
    """Copper that has left at x = L, divided by the source level (nm)."""
    n = np.arange(1, 401)
    terms = (-1.0) ** n / n**2 * np.exp(-(n * np.pi / L) ** 2 * budget)
    return L * (budget / L**2 - 1 / 6 - 2 / np.pi**2 * terms.sum())


def simulate(anneal, face_d=diffusivity, source=lambda temp: 1.0,
             slope=0.0, sealed=False, cells=CELLS):
    """March the diffusion equation in real time; return c and leak (nm).

    The diffusivity is face_d(T) * (1 + slope * c).
    """
    h = L / cells
    spacing = np.full(cells + 1, h)
    spacing[[0, -1]] = h / 2
    state = np.zeros(cells + 1)
    for duration, start, end in anneal:
        def rate(t, y):
            temp = start + (end - start) * t / duration
            padded = np.concatenate(([source(temp)], y[:-1], [0.0]))
            at_face = 0.5 * (padded[1:] + padded[:-1])
            at_face[0], at_face[-1] = padded[0], padded[-1]
            flux = -face_d(temp) * (1 + slope * at_face)
            flux = flux * np.diff(padded) / spacing
            if sealed:
                flux[-1] = 0.0
            return np.concatenate(((flux[:-1] - flux[1:]) / h, [flux[-1]]))
        run = solve_ivp(rate, (0.0, duration), state, method="LSODA",
                        rtol=1e-9, atol=1e-12, lband=1, uband=1,
                        max_step=duration / 40, t_eval=[duration])
        assert run.success
        state = run.y[:, -1]
    return state[:-1], state[-1]


def two_layers(ratio, energy_far):
    """Far half of the barrier has D = ratio * near-half D at T_REF."""
    def faces(temp):
        near = diffusivity(temp)
        shift = (energy_far - EA) / K_EV * (1 / temp - 1 / T_REF)
        far = ratio * near * np.exp(-shift)
        values = np.full(CELLS + 1, near)
        values[CELLS // 2 + 1:] = far
        values[CELLS // 2] = 2 * near * far / (near + far)
        return values
    return faces


# Closed-form segment integrals against direct quadrature over time
budgets = [segment_budget(s) for s in ANNEAL]
for (duration, start, end), value in zip(ANNEAL, budgets):
    direct = quad(lambda t: diffusivity(start + (end - start) * t / duration),
                  0, duration, epsabs=0, epsrel=1e-10, limit=200)[0]
    assert abs(value / direct - 1) < 1e-8
S = sum(budgets)
t_ref = equivalent_time(ANNEAL, T_REF)
t_low = equivalent_time(ANNEAL, T_LOW)
hold_ref = [(t_ref, T_REF, T_REF)]
hold_low = [(t_low, T_LOW, T_LOW)]

# Rule of thumb for a ramp between a cold end and its peak temperature
peak = 693.0
cool_rate = (693.0 - 300.0) / 2400.0
cool_rule = K_EV * peak**2 / (cool_rate * (EA + 2 * K_EV * peak))
cool_exact = budgets[4] / diffusivity(peak)
assert abs(cool_rule / cool_exact - 1) < 0.01

# Real-time anneal against isothermal runs and against the series
x = (np.arange(CELLS) + 0.5) * L / CELLS
c_anneal, leak_anneal = simulate(ANNEAL)
c_ref, leak_ref = simulate(hold_ref)
c_low, leak_low = simulate(hold_low)
gap_ref = np.max(np.abs(c_anneal - c_ref))
gap_low = np.max(np.abs(c_anneal - c_low))
gap_series = np.max(np.abs(c_anneal - series_profile(x, S)))
leak_series = series_leak(S)
assert gap_ref < 1e-5 and gap_low < 1e-5
assert abs(leak_ref / leak_anneal - 1) < 1e-4
assert abs(leak_low / leak_anneal - 1) < 1e-4
assert gap_series < 1e-4          # second-order grid error
assert abs(leak_series / leak_anneal - 1) < 2e-3
x_coarse = (np.arange(CELLS // 2) + 0.5) * 2 * L / CELLS
c_coarse, _ = simulate(ANNEAL, cells=CELLS // 2)
gap_coarse = np.max(np.abs(c_coarse - series_profile(x_coarse, S)))
assert gap_coarse > 2.5 * gap_series

# Wider validity: D depending on c, sealed far side, layers with equal energy
c_a, _ = simulate(ANNEAL, slope=1.0)
c_b, _ = simulate(hold_low, slope=1.0)
gap_nonlinear = np.max(np.abs(c_a - c_b))
c_sealed, _ = simulate(ANNEAL, sealed=True)
c_b, _ = simulate(hold_low, sealed=True)
gap_sealed = np.max(np.abs(c_sealed - c_b))
same = two_layers(0.3, EA)
c_a, _ = simulate(ANNEAL, face_d=same)
c_b, _ = simulate(hold_low, face_d=same)
gap_same = np.max(np.abs(c_a - c_b))
assert max(gap_nonlinear, gap_sealed, gap_same) < 1e-5

# Failure: far layer with another activation energy
FAR_ENERGY = 1.1
mixed = two_layers(1.0, FAR_ENERGY)
_, leak_mixed = simulate(ANNEAL, face_d=mixed)
_, leak_mixed_ref = simulate(hold_ref, face_d=mixed)
_, leak_mixed_low = simulate(hold_low, face_d=mixed)
assert leak_mixed_low / leak_mixed > 1.1

# Failure: source solubility that follows the temperature
SOLUBILITY_ENERGY = 0.5
c_sol, leak_sol = simulate(ANNEAL, source=lambda temp: np.exp(
    -SOLUBILITY_ENERGY / K_EV * (1 / temp - 1 / T_REF)))
gap_sol = np.max(np.abs(c_sol - c_ref))
assert gap_sol > 0.05

# Consequences of omitted ramps and of errors in the inputs
S_holds = budgets[1] + budgets[3]
hotter = [(d, a + 5, b + 5) for d, a, b in ANNEAL]
S_hotter = sum(segment_budget(s) for s in hotter)
use_time = 10 * constants.year
use_equivalent = equivalent_time([(use_time, 378.0, 378.0)], T_REF)
to_cm2 = SOURCE_CM3 * 1e-7        # nm times source level to atoms per cm^2
uptake = c_anneal.sum() * L / CELLS + leak_anneal

print(f"barrier {L:.0f} nm, D0 {D0:.1e} nm^2/s, Ea {EA:.2f} eV")
print(f"source concentration {SOURCE_CM3:.1e} cm^-3")
for temp in (T_LOW, T_REF, peak):
    print(f"D at {temp:.0f} K: {diffusivity(temp):.4e} nm^2/s")
for name, seg, value in zip(NAMES, ANNEAL, budgets):
    print(f"{name}: {seg[0]:.0f} s, S {value:.4f} nm^2, "
          f"equals {value / diffusivity(T_REF):.1f} s at 673 K")
print(f"total duration: {sum(s[0] for s in ANNEAL):.0f} s")
print(f"total S: {S:.4f} nm^2, S/L^2 {S / L**2:.5f}")
print(f"diffusion length 2 sqrt(S): {2 * np.sqrt(S):.3f} nm")
print(f"equivalent time at 673 K: {t_ref:.1f} s = {t_ref / 60:.2f} min")
print(f"equivalent time at 623 K: {t_low:.0f} s")
print(f"cooling rate: {cool_rate:.5f} K/s")
print(f"cooling as time at 693 K: exact {cool_exact:.2f} s, "
      f"rule {cool_rule:.2f} s")
print("c/Cs: real-time anneal, hold at 673 K, series")
for depth in (1.0, 2.5, 5.0, 7.5, 9.0):
    print(f"  x {depth:.1f} nm: {np.interp(depth, x, c_anneal):.4f}, "
          f"{np.interp(depth, x, c_ref):.4f}, "
          f"{series_profile(np.array([depth]), S)[0]:.4f}")
print(f"largest c/Cs gap, anneal - 673 K hold: {gap_ref:.1e}")
print(f"largest c/Cs gap, anneal - 623 K hold: {gap_low:.1e}")
print(f"largest c/Cs gap, anneal - series: {gap_series:.1e}")
print(f"same gap with half the cells: {gap_coarse:.1e}")
print(f"leaked dose, anneal: {leak_anneal * to_cm2:.4e} cm^-2")
print(f"leaked dose, 673 K hold: {leak_ref * to_cm2:.4e} cm^-2")
print(f"leaked dose, series: {leak_series * to_cm2:.4e} cm^-2")
print(f"total copper uptake: {uptake * to_cm2:.3e} cm^-2")
print(f"holds only: {S_holds / diffusivity(T_REF):.1f} s at 673 K, "
      f"leak {series_leak(S_holds) * to_cm2:.3e} cm^-2")
print(f"gap with D proportional to 1 + c/Cs: {gap_nonlinear:.1e}")
print(f"gap with sealed far side: {gap_sealed:.1e}")
print(f"gap with two layers of equal Ea: {gap_same:.1e}")
print(f"sealed far side: c/Cs next to x = L is {c_sealed[-1]:.4f}")
print(f"far layer Ea {FAR_ENERGY:.1f} eV: leak of hold / leak of anneal "
      f"{leak_mixed_ref / leak_mixed:.3f} (673 K), "
      f"{leak_mixed_low / leak_mixed:.3f} (623 K)")
print(f"solubility enthalpy {SOLUBILITY_ENERGY:.1f} eV: leak ratio to "
      f"constant source {leak_sol / leak_anneal:.3f}")
print(f"  c/Cs gap in cell next to source {gap_sol:.3f}; at 5 nm c/Cs "
      f"{np.interp(5.0, x, c_sol):.4f}")
print(f"all temperatures 5 K higher: S ratio {S_hotter / S:.3f}, "
      f"leak ratio {series_leak(S_hotter) / leak_series:.3f}")
print(f"equivalent time at 673 K if Ea is 1.3 eV: "
      f"{equivalent_time(ANNEAL, T_REF, 1.3):.1f} s; if 1.5 eV: "
      f"{equivalent_time(ANNEAL, T_REF, 1.5):.1f} s")
print(f"ten years at 378 K equal {use_equivalent:.2f} s at 673 K")
print("checks complete")
```

Printed output:

```
barrier 10 nm, D0 1.0e+08 nm^2/s, Ea 1.40 eV
source concentration 1.0e+19 cm^-3
D at 623 K: 4.7278e-04 nm^2/s
D at 673 K: 3.2814e-03 nm^2/s
D at 693 K: 6.5861e-03 nm^2/s
heat 300-623 K: 1800 s, S 0.0586 nm^2, equals 17.9 s at 673 K
hold 623 K: 3600 s, S 1.7020 nm^2, equals 518.7 s at 673 K
heat 623-693 K: 600 s, S 1.4519 nm^2, equals 442.5 s at 673 K
hold 693 K: 900 s, S 5.9275 nm^2, equals 1806.4 s at 673 K
cool 693-300 K: 2400 s, S 1.0987 nm^2, equals 334.8 s at 673 K
total duration: 9300 s
total S: 10.2387 nm^2, S/L^2 0.10239
diffusion length 2 sqrt(S): 6.400 nm
equivalent time at 673 K: 3120.2 s = 52.00 min
equivalent time at 623 K: 21656 s
cooling rate: 0.16375 K/s
cooling as time at 693 K: exact 166.81 s, rule 166.33 s
c/Cs: real-time anneal, hold at 673 K, series
  x 1.0 nm: 0.8251, 0.8251, 0.8251
  x 2.5 nm: 0.5805, 0.5805, 0.5805
  x 5.0 nm: 0.2683, 0.2683, 0.2683
  x 7.5 nm: 0.0917, 0.0917, 0.0917
  x 9.0 nm: 0.0317, 0.0317, 0.0317
largest c/Cs gap, anneal - 673 K hold: 1.1e-09
largest c/Cs gap, anneal - 623 K hold: 1.1e-09
largest c/Cs gap, anneal - series: 8.1e-06
same gap with half the cells: 3.2e-05
leaked dose, anneal: 8.6016e+10 cm^-2
leaked dose, 673 K hold: 8.6016e+10 cm^-2
leaked dose, series: 8.6010e+10 cm^-2
total copper uptake: 3.611e+12 cm^-2
holds only: 2325.1 s at 673 K, leak 2.596e+10 cm^-2
gap with D proportional to 1 + c/Cs: 1.8e-09
gap with sealed far side: 2.3e-09
gap with two layers of equal Ea: 1.6e-09
sealed far side: c/Cs next to x = L is 0.0542
far layer Ea 1.1 eV: leak of hold / leak of anneal 1.193 (673 K), 2.335 (623 K)
solubility enthalpy 0.5 eV: leak ratio to constant source 0.787
  c/Cs gap in cell next to source 0.816; at 5 nm c/Cs 0.2980
all temperatures 5 K higher: S ratio 1.195, leak ratio 1.843
equivalent time at 673 K if Ea is 1.3 eV: 3122.5 s; if 1.5 eV: 3135.6 s
ten years at 378 K equal 2.07 s at 673 K
checks complete
```
